**Common gap error in a transfer-length measurement**

If every true gap between long contacts exceeds the assumed gap by δ, the extracted interface resistivity is ρ_app = ρ_c[1 + δ/(2L_T)]², where ρ_c is the true interface resistivity, R_s the sheet resistance and L_T = √(ρ_c/R_s) the transfer length. The program computes resistances from a resistor network, fits them against the assumed gaps, and asserts agreement with this formula for both signs of δ and for a tenfold larger ρ_c. It also asserts that a common offset leaves the slope unchanged, and that a common scale factor leaves the intercept unchanged. For ρ_c = 1e-9 ohm cm², R_s = 100 ohm per square and δ = 3 nm, the output shows a bias of +9.7 percent; for δ = −3 nm it is −9.3 percent. Further assertions cover a changed sheet resistance under the contact, a resistive metal, and the bounds on the effect of layer depth. With the rough typical values chosen, these three effects, each taken alone, give biases of 20, 20 and 25 percent in the geometry modelled, against 9.7 percent for the gap error. The first value assumes that silicon is consumed under the contact and that no current enters through the side face of the sunken contact. If that face conducts with the same ρ_c, the bias is about −13 percent for a potential uniform in depth. The second value assumes that the voltage is sensed at the far edge of the metal; sensed at the front edge, the bias is about −2 percent.

## Program and output

```python
"""Bias of interface resistivity caused by a common gap error.

Result under test: if every true gap between long contacts is larger than
the assumed gap by delta, a transfer-length fit returns
    rho_app = rho_c * (1 + delta / (2 L_T))**2,  L_T = sqrt(rho_c / R_s).
rho_c: interface resistivity; R_s: sheet resistance of the layer;
L_T: transfer length. Internal units: nm and ohm (rho_c in ohm nm^2).
Resistances come from a resistor network obeying current conservation;
the formulas above are not used to build it.
"""
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

CM2 = 1e14                       # nm^2 in one cm^2
RHO_CM2 = 1e-9                   # ohm cm^2
RHO = RHO_CM2 * CM2              # ohm nm^2
RS = 100.0                       # ohm per square
DELTA = 3.0                      # nm
WIDTH = 1000.0                   # nm
LENGTH = 200.0                   # nm, contact length
GAPS = np.array([100.0, 150.0, 200.0, 250.0])   # nm, assumed gaps
DEPTH = 30.0                     # nm, conducting layer
CONSUMED = 5.0                   # nm of silicon lost under the contact
R_METAL = 2.0                    # ohm per square
DENSITY_CM3 = 3e20               # electrons per cm^3


def pair_resistance(gap, length=LENGTH, rho=RHO, under=RS, metal=1e-4,
                    depth=0.01, layers=1, h=0.5):
    """Resistance of two contacts and their gap, from one symmetric half.

    The middle of the gap is at zero potential; the far edge of the metal
    is at one volt. A very small depth gives the one-dimensional limit,
    and a very small metal sheet resistance gives an equipotential metal.
    """
    n_gap, n_con = round(gap / 2 / h), round(length / h)
    assert abs(n_gap * h - gap / 2) < 1e-9
    assert abs(n_con * h - length) < 1e-9
    n = n_gap + n_con
    sheet = np.r_[np.full(n_gap, RS), np.full(n_con, under)]
    cell = np.arange(n * layers).reshape(layers, n)
    top = n * layers + np.arange(n_con)
    dz, film = depth / layers, RS * depth
    start, end, cond = [], [], []

    def join(a, b, g):
        start.append(a.ravel())
        end.append(b.ravel())
        cond.append(np.broadcast_to(g, a.shape).ravel())

    join(cell[:, :-1], cell[:, 1:],
         2 * WIDTH / (layers * h * (sheet[1:] + sheet[:-1])))
    join(cell[:-1], cell[1:], WIDTH * h / (film * dz))
    join(cell[0, n_gap:], top, WIDTH * h / (rho + film * dz / 2))
    join(top[:-1], top[1:], WIDTH / (metal * h))
    a, b, g = map(np.concatenate, (start, end, cond))
    size = n * layers + n_con
    links = coo_matrix((np.r_[g, g], (np.r_[a, b], np.r_[b, a])),
                       shape=(size, size)).tocsc()
    diagonal = np.asarray(links.sum(axis=1)).ravel()
    g_ground = 2 * WIDTH / (layers * RS * h)
    g_supply = 2 * WIDTH / (metal * h)
    diagonal[cell[:, 0]] += g_ground
    diagonal[top[-1]] += g_supply
    source = np.zeros(size)
    source[top[-1]] = g_supply
    potential = spsolve((diags(diagonal) - links).tocsc(), source)
    current = g_ground * potential[cell[:, 0]].sum()
    return 2.0 / current


def extract(true_gaps, **options):
    """Fit resistance against the ASSUMED gaps, as in a measurement."""
    r = np.array([pair_resistance(d, **options) for d in true_gaps])
    slope, intercept = np.polyfit(GAPS, r, 1)
    lt = intercept / (2 * slope)
    return {"r": r, "rs": slope * WIDTH, "b": intercept, "lt": lt,
            "rho": slope * WIDTH * lt**2}


def close(value, target, tolerance):
    assert abs(value - target) <= tolerance, (value, target, tolerance)


def percent(ratio):
    return 100 * (ratio - 1)


LT = np.sqrt(RHO / RS)
plus_formula = (1 + DELTA / (2 * LT))**2
minus_formula = (1 - DELTA / (2 * LT))**2

# Correct gaps, then a common error of either sign.
# Tolerances cover the finite cell size of the network.
base = extract(GAPS)
plus = extract(GAPS + DELTA)
minus = extract(GAPS - DELTA)
close(base["rho"] / RHO, 1, 3e-4)
close(pair_resistance(100.0, length=30.0),
      2 * RS * LT / WIDTH / np.tanh(30.0 / LT) + RS * 100.0 / WIDTH, 2e-3)
close(plus["rho"] / RHO, plus_formula, 4e-4)
close(minus["rho"] / RHO, minus_formula, 4e-4)
close(plus["rs"], RS, 1e-3)
close(plus["b"] - base["b"], RS * DELTA / WIDTH, 1e-4)
close(plus["lt"] - base["lt"], DELTA / 2, 1e-3)
assert 0.09 < plus["rho"] / RHO - 1 < 0.11

# A wider gap at fixed pitch also shortens the contact.
pitch = extract(GAPS + DELTA, length=LENGTH - DELTA)
close(pitch["rho"] / plus["rho"], 1, 1e-4)

# A worse interface is less sensitive to the same gap error.
rho_large = 10 * RHO
large = extract(GAPS + DELTA, rho=rho_large, length=1000.0)
lt_large = np.sqrt(rho_large / RS)
close(large["rho"] / rho_large, (1 + DELTA / (2 * lt_large))**2, 4e-4)

# A common scale error changes the slope, not the intercept.
SCALE = 1.02
scaled = extract(GAPS * SCALE)
close(scaled["b"], base["b"], 1e-4)
close(scaled["rs"] / RS, SCALE, 1e-4)
close(scaled["rho"] / RHO, 1 / SCALE, 4e-4)

# Neglected effect: higher sheet resistance under the contact,
# with no current through the side face of the sunken contact.
r_under = RS * DEPTH / (DEPTH - CONSUMED)
under = extract(GAPS, under=r_under)
close(under["rho"] / RHO, r_under / RS, 6e-4)

# Neglected effect: resistance of the metal, collected at its far edge.
r_sum = RS + R_METAL
lam = np.sqrt(RHO / r_sum)
front = (RS * R_METAL * LENGTH + lam * (RS**2 + R_METAL**2)) / r_sum
metal = extract(GAPS, metal=R_METAL)
close(metal["rho"] / RHO, (front / (RS * LT))**2, 1e-3)

# Neglected effect: depth of the layer, with grid refinement and bounds.
coarse = extract(GAPS, depth=DEPTH, layers=15, h=1.0)
deep = extract(GAPS, depth=DEPTH, layers=30, h=0.5)
deep_plus = extract(GAPS + DELTA, depth=DEPTH, layers=30, h=0.5)
upper = RHO + RS * DEPTH**2 / 3
close(coarse["rho"] / deep["rho"], 1, 0.01)
assert RHO < deep["rho"] < upper
close(deep_plus["lt"] - deep["lt"], DELTA / 2, 0.01)

# Mean free path: degenerate electrons in six spherical valleys.
density = DENSITY_CM3 * 1e6
film_si = RS * DEPTH * 1e-9      # ohm m
k_fermi = (3 * np.pi**2 * density / 6)**(1 / 3)
path = const.hbar * k_fermi / (density * const.e**2 * film_si)
nodes, weights = np.polynomial.legendre.leggauss(12)
surface = 2 * np.pi * k_fermi**2 * np.sum(weights * nodes**2)
sigma = 6 * const.e**2 * path * surface / (4 * np.pi**3 * const.hbar)
close(sigma * film_si, 1, 1e-10)
mobility = 1e4 / (density * const.e * film_si)

print(f"Interface resistivity: {RHO_CM2:.1e} ohm cm2")
print(f"Sheet resistance: {RS:.0f} ohm per square")
print(f"Common gap error: {DELTA:.1f} nm")
print(f"Contact width: {WIDTH:.0f} nm")
print(f"Contact length: {LENGTH:.0f} nm")
print("Assumed gaps:", *[f"{d:.0f}" for d in GAPS], "nm")
print(f"Transfer length: {LT:.2f} nm")
print(f"Contact length / transfer length: {LENGTH / LT:.2f}")
print(f"coth(length ratio) - 1: {1 / np.tanh(LENGTH / LT) - 1:.1e}")
print(f"One contact resistance: {RS * LT / WIDTH:.3f} ohm")
print("R, correct gaps:", *[f"{r:.3f}" for r in base["r"]], "ohm")
print("R, gaps +error:", *[f"{r:.3f}" for r in plus["r"]], "ohm")
print(f"Fitted sheet resistance, +error: {plus['rs']:.3f} ohm/sq")
print(f"Intercept, correct gaps: {base['b']:.3f} ohm")
print(f"Intercept, +error: {plus['b']:.3f} ohm")
print(f"Intercept shift: {plus['b'] - base['b']:.3f} ohm")
print(f"Extracted transfer length, +error: {plus['lt']:.2f} nm")
print(f"Extracted resistivity, +error: {plus['rho'] / CM2:.3e} ohm cm2")
print(f"First-order bias: {100 * DELTA / LT:.2f} %")
print(f"Second-order part: {25 * (DELTA / LT)**2:.2f} %")
print(f"Full formula, +error: {percent(plus_formula):.2f} %")
print(f"Network fit, +error: {percent(plus['rho'] / RHO):.2f} %")
print(f"Full formula, -error: {percent(minus_formula):.2f} %")
print(f"Network fit, -error: {percent(minus['rho'] / RHO):.2f} %")
print(f"Network fit, fixed pitch: {percent(pitch['rho'] / RHO):.2f} %")
print(f"Larger interface resistivity: {rho_large / CM2:.1e} ohm cm2")
print(f"Its transfer length: {lt_large:.1f} nm")
print(f"Its bias, +error: {percent(large['rho'] / rho_large):.2f} %")
print(f"Gap scale error: {percent(SCALE):.1f} %")
print(f"Bias from scale error: {percent(scaled['rho'] / RHO):.2f} %")
print(f"Layer depth: {DEPTH:.0f} nm")
print(f"Silicon consumed under contact: {CONSUMED:.0f} nm")
print(f"Sheet resistance under contact: {r_under:.0f} ohm/sq")
print(f"Bias from that: {percent(under['rho'] / RHO):.1f} %")
print(f"Metal sheet resistance: {R_METAL:.1f} ohm/sq")
print(f"Bias from metal: {percent(metal['rho'] / RHO):.1f} %")
print(f"Bias from depth, coarse grid: {percent(coarse['rho'] / RHO):.1f} %")
print(f"Bias from depth, fine grid: {percent(deep['rho'] / RHO):.1f} %")
print(f"Upper bound of depth bias: {percent(upper / RHO):.1f} %")
print(f"Transfer length fitted with depth, fine grid: {deep['lt']:.2f} nm")
print(f"Its shift by gap error: {deep_plus['lt'] - deep['lt']:.3f} nm")
print(f"Added gap bias with depth: "
      f"{percent(deep_plus['rho'] / deep['rho']):.2f} %")
print(f"Electron density: {DENSITY_CM3:.1e} cm^-3")
print(f"Layer resistivity: {film_si * 100:.1e} ohm cm")
print(f"Electron mobility: {mobility:.0f} cm2/Vs")
print(f"Mean free path, spherical valleys: {path * 1e9:.1f} nm")
print("verified")
```

Running it gives:

```
Interface resistivity: 1.0e-09 ohm cm2
Sheet resistance: 100 ohm per square
Common gap error: 3.0 nm
Contact width: 1000 nm
Contact length: 200 nm
Assumed gaps: 100 150 200 250 nm
Transfer length: 31.62 nm
Contact length / transfer length: 6.32
coth(length ratio) - 1: 6.4e-06
One contact resistance: 3.162 ohm
R, correct gaps: 16.325 21.325 26.325 31.325 ohm
R, gaps +error: 16.625 21.625 26.625 31.625 ohm
Fitted sheet resistance, +error: 100.000 ohm/sq
Intercept, correct gaps: 6.325 ohm
Intercept, +error: 6.625 ohm
Intercept shift: 0.300 ohm
Extracted transfer length, +error: 33.12 nm
Extracted resistivity, +error: 1.097e-09 ohm cm2
First-order bias: 9.49 %
Second-order part: 0.23 %
Full formula, +error: 9.71 %
Network fit, +error: 9.72 %
Full formula, -error: -9.26 %
Network fit, -error: -9.25 %
Network fit, fixed pitch: 9.72 %
Larger interface resistivity: 1.0e-08 ohm cm2
Its transfer length: 100.0 nm
Its bias, +error: 3.02 %
Gap scale error: 2.0 %
Bias from scale error: -1.95 %
Layer depth: 30 nm
Silicon consumed under contact: 5 nm
Sheet resistance under contact: 120 ohm/sq
Bias from that: 20.0 %
Metal sheet resistance: 2.0 ohm/sq
Bias from metal: 20.0 %
Bias from depth, coarse grid: 25.3 %
Bias from depth, fine grid: 25.1 %
Upper bound of depth bias: 30.0 %
Transfer length fitted with depth, fine grid: 35.37 nm
Its shift by gap error: 1.500 nm
Added gap bias with depth: 8.66 %
Electron density: 3.0e+20 cm^-3
Layer resistivity: 3.0e-04 ohm cm
Electron mobility: 69 cm2/Vs
Mean free path, spherical valleys: 5.2 nm
verified
```
